**Field onset of escape from Coulomb and screened traps**

The program tests how escape from an isotropic trap begins to grow with field. Here $\kappa=e|\mathbf E|/(2kT)$, $r_c$ is the Onsager radius, $\lambda$ the screening length, $A$ the zero-field capture length, $K_d$ the one-way escape rate, $K_a$ the capture rate, and $G$ their quotient relative to zero field. It solves the drift-diffusion equation in Legendre waves and asserts agreement with Onsager's Bessel-function law for the unscreened trap, where capture is independent of field. For a screened trap it asserts that $K_d$ and $K_a$ share the linear coefficient $A$, and that $G$ starts quadratically with the coefficient given by a separate dipole equation. It also asserts the crossover function for long screening lengths and the quadratic onset of one-way escape inside an absorbing sphere. For rough NiO-like values with rigid screening over 100 nm, the output puts the crossover near 0.0039 MV/cm. At 0.0001 MV/cm, $G-1$ is about $2.2\times10^{-5}$, while Onsager's unscreened value is about $9.0\times10^{-4}$.

## Numerical verification

```python
"""
Result under test: field-assisted escape from an isotropic attractive trap.
For an unscreened Coulomb trap the dissociation quotient K_d/K_a rises
linearly in |E| (Onsager).  For a screened trap the quotient starts as E^2,
although the one-way escape rate K_d into an infinite medium keeps |E|.

Symbols (lengths in units of the Onsager radius r_c = e^2/(4 pi eps kT)):
  kappa = e|E|/(2kT), lam = screening length, a = trap contact radius
  u(r) = -exp(-r/lam)/r = potential energy / kT; the force points along +z
  K_d = escape rate, local equilibrium on the trap, empty medium far away
  K_a = capture rate, absorbing trap, unit carrier density far away
  Both rates are divided by 4 pi D.  G = K_d/K_a, equal to 1 at zero field.
Method: Legendre waves in angle, finite differences in log(r).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.sparse import diags, identity, kron, coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import spherical_in, kve, iv


def potential(r, lam):
    """Return u, du/dr and the Laplacian of u."""
    decay = np.exp(-r / lam)
    u = -decay / r
    return u, decay * (1 / r**2 + 1 / (lam * r)), u / lam**2


def solve_waves(kappa, lam, a, outer, capture=False, wall=False,
                n=1600, lmax=8):
    """Solve for escape (return probability) or capture (density deficit).

    Return probability = exp(-kappa*(r+z)) * eta.
    Density deficit    = exp(-kappa*(r-z)) * eta.
    wall=True puts an absorbing sphere at the outer radius.
    Returns total flux near r = 1, and forward and backward far amplitudes.
    """
    ell = np.arange(lmax + 1)
    t = np.linspace(np.log(a), np.log(outer), n + 1)
    step = t[1] - t[0]
    r = np.exp(t)
    u, du, lap = potential(r, lam)
    sign = -1.0 if capture else 1.0
    c1 = 1 - 2 * kappa * r - sign * r * du
    c0 = -2 * kappa * r + sign * kappa * r**2 * du
    if capture:
        c0 = c0 + r**2 * lap
    inside = np.ones(n + 1)
    inside[[0, -1]] = 0
    main = inside * (c0 - 2 / step**2) + (1 - inside)
    low = (inside * (1 / step**2 - c1 / (2 * step)))[1:]
    high = (inside * (1 / step**2 + c1 / (2 * step)))[:-1]
    radial = diags([low, main, high], [-1, 0, 1])
    # multiplication by cos(theta) in the Legendre basis
    cosine = diags([ell[1:] / (2 * ell[1:] - 1),
                    (ell[:-1] + 1) / (2 * ell[:-1] + 3)], [-1, 1])
    if wall:
        ratio = np.zeros(lmax + 1)
    else:
        x1, x0 = kappa * r[-1], kappa * r[-2]
        g1 = np.sqrt(2 / (np.pi * x1)) * kve(ell + 0.5, x1)
        g0 = np.sqrt(2 / (np.pi * x0)) * kve(ell + 0.5, x0)
        ratio = g1 / g0
    last = coo_matrix(([1.0], ([n], [n - 1])), shape=(n + 1, n + 1))
    matrix = (kron(radial, identity(lmax + 1))
              - kron(diags(inside), diags(ell * (ell + 1.0)))
              + kron(diags(inside * kappa * r**2 * du), cosine)
              - kron(last, diags(ratio))).tocsc()
    parity = (-1.0)**ell
    rhs = np.zeros((n + 1, lmax + 1))
    if capture:
        plane = ((2 * ell + 1) * parity
                 * spherical_in(ell[None, :], kappa * r[:, None]))
        rhs = (inside * r**2 * lap * np.exp(kappa * r))[:, None] * plane
    edge = (2 * ell + 1) * spherical_in(ell, kappa * a) * np.exp(kappa * a)
    rhs[0] = edge * parity if capture else edge
    eta = spsolve(matrix, rhs.ravel()).reshape(n + 1, lmax + 1)
    # total flux through a sphere close to r = 1
    j = int(np.argmin(abs(r - 1.0)))
    damp = np.exp(-kappa * r[j])
    wave = damp * eta[j]
    slope = damp * ((eta[j + 1] - eta[j - 1]) / (2 * step * r[j])
                    - kappa * eta[j])
    bes = spherical_in(ell, kappa * r[j])
    dbes = spherical_in(ell, kappa * r[j], derivative=True)
    net = np.sum(bes * slope - kappa * dbes * wave)
    if capture:
        flux = r[j]**2 * (du[j] - net - du[j] * np.sum(bes * wave))
    else:
        flux = -r[j]**2 * np.exp(-u[j]) * net
    if wall:
        return flux, None, None
    amp = eta[-1] / g1 / kappa
    return flux, amp.sum(), (parity * amp).sum()


def quotient(kappa, lam, a, **kw):
    _, forward, backward = solve_waves(kappa, lam, a, 15 * lam, **kw)
    return forward / backward


def capture_length(lam, a):
    """Zero-field rate divided by 4 pi D, by quadrature in s = 1/r."""
    def weight(s):
        return np.exp(-s * np.exp(-1 / (s * lam))) if s > 0 else 1.0
    return 1 / quad(weight, 0, 1 / a, epsabs=1e-12, limit=300)[0]


def quadratic_coefficient(lam, a, n=8000):
    """2*alpha/A from the radial dipole equation: G = 1 + coefficient*kappa^2."""
    length = capture_length(lam, a)
    t = np.linspace(np.log(a), np.log(20 * lam), n + 1)
    h = t[1] - t[0]
    r = np.exp(t)
    u, du, _ = potential(r, lam)
    c1 = 1 - r * du
    band = np.zeros((3, n + 1))
    band[1] = -2 / h**2 - 2
    band[0, 1:] = (1 / h**2 + c1 / (2 * h))[:-1]
    band[2, :-1] = (1 / h**2 - c1 / (2 * h))[1:]
    rhs = 2 * length * np.exp(u)
    band[1, 0], band[0, 1], rhs[0] = 1, 0, 0
    fall = np.exp(-2 * h)
    band[1, -1], band[2, -2], rhs[-1] = 1, -fall, -length * (1 - fall)
    y = solve_banded((1, 1), band, rhs)
    m = int(np.argmin(abs(r - 15 * lam)))
    return 2 * (y[m] + length) * r[m]**2 / length


def onsager(b):
    return iv(1, np.sqrt(8 * b)) / np.sqrt(2 * b)


def crossover(x):
    return 1 - 1 / x + np.log1p(2 * x) / (2 * x**2)


# ---- Unscreened trap: Onsager's law, and field-independent capture
a_test = 0.1
zero_rate = capture_length(np.inf, a_test)
worst_onsager = 0.0
for k in (0.05, 0.2, 0.5, 1.0):
    rate = solve_waves(k, np.inf, a_test, 40 / k)[0]
    worst_onsager = max(worst_onsager, abs(rate / zero_rate / onsager(k) - 1))
    caught = solve_waves(k, np.inf, a_test, 40 / k, capture=True)[0]
    assert abs(caught - 1) < 2e-3
assert worst_onsager < 2e-3

# ---- Screened trap: forward capture problem against the backward amplitude
lam_test = 5.0
k = 0.2 / lam_test
flux, forward, backward = solve_waves(k, lam_test, a_test, 25 * lam_test)
caught = solve_waves(k, lam_test, a_test, 25 * lam_test, capture=True)[0]
capture_error = abs(caught / backward - 1)
assert capture_error < 3e-3
assert abs(flux / forward - 1) < 3e-3

# ---- Screened trap: both one-way rates keep the same linear term
length_test = capture_length(lam_test, a_test)
base = solve_waves(1e-7, lam_test, a_test, 15 * lam_test)
assert abs(base[1] / length_test - 1) < 3e-3
slopes = []
for side in (1, 2):
    s = []
    for k in (0.004, 0.008):
        val = solve_waves(k, lam_test, a_test, 15 * lam_test)[side]
        s.append((val / base[side] - 1) / k)
    slopes.append(2 * s[0] - s[1])
    assert abs(slopes[-1] / length_test - 1) < 0.02

# ---- Screened trap: the quotient starts quadratically
c = [(quotient(x / lam_test, lam_test, a_test) - 1) / (x / lam_test)**2
     for x in (0.01, 0.02)]
c_full = 2 * c[0] - c[1]
c_dipole = quadratic_coefficient(lam_test, a_test)
assert abs(c_full / c_dipole - 1) < 0.01

# ---- Long screening length: crossover function, including its cubic term
worst_cross = 0.0
for x in (0.1, 1.0, 5.0):
    k = x / 1000.0
    gain = quotient(k, 1000.0, a_test) - 1
    worst_cross = max(worst_cross, abs(gain / (k * crossover(x)) - 1))
assert worst_cross < 0.03

# ---- Unscreened trap inside an absorbing sphere: one-way rate is quadratic
w0, w1, w2 = [solve_waves(k, np.inf, a_test, 10.0, wall=True)[0]
              for k in (1e-8, 0.01, 0.02)]
wall_power = np.log2((w2 - w0) / (w1 - w0))
assert abs(wall_power - 2) < 0.05

# ---- Worked example: rough NiO-like values, lengths in nm, fields in MV/cm
temperature, eps_r = 300.0, 12.0
lam_nm, a_nm, hop_nm, breakdown = 100.0, 0.5, 0.3, 1.0
kT_eV = const.k * temperature / const.e
rc_nm = 1e9 * const.e / (4 * np.pi * const.epsilon_0 * eps_r * kT_eV)
lam, a = lam_nm / rc_nm, a_nm / rc_nm
density = 1e21 / (4 * np.pi * rc_nm * lam_nm**2)
length_nm = capture_length(lam, a) * rc_nm
coef = quadratic_coefficient(lam, a)
cross_field = 1.5 * kT_eV / lam_nm * 10
depth_eV = -potential(a, lam)[0] * kT_eV


def kappa_nm(field):
    return 0.1 * field / (2 * kT_eV)


print("TESTS")
print(f"Onsager law, largest relative error: {worst_onsager:.1e}")
print(f"capture rate, two routes, relative difference: {capture_error:.1e}")
print(f"screened test trap: lambda/r_c = {lam_test:.1f}, a/r_c = {a_test:.1f}")
print(f"  capture length A/r_c = {length_test:.4f}")
print(f"  linear coefficient of K_d = {slopes[0]:.4f} r_c")
print(f"  linear coefficient of K_a = {slopes[1]:.4f} r_c")
print(f"  quadratic coefficient of G, full solution = {c_full:.3f} r_c^2")
print(f"  quadratic coefficient of G, dipole equation = {c_dipole:.3f} r_c^2")
print(f"crossover function, largest relative error: {worst_cross:.1e}")
print(f"absorbing sphere at 10 r_c, onset power of |E|: {wall_power:.3f}")
print("EXAMPLE (rough NiO-like values)")
print(f"temperature = {temperature:.0f} K, relative permittivity = {eps_r:.0f}")
print(f"thermal energy kT = {kT_eV:.5f} eV")
print(f"Onsager radius r_c = {rc_nm:.3f} nm")
print(f"screening length = {lam_nm:.0f} nm, contact radius = {a_nm:.1f} nm")
print(f"carrier density for this screening = {density:.2e} cm^-3")
print(f"capture length A = {length_nm:.3f} nm")
print(f"quadratic coefficient of G = {coef * rc_nm**2:.1f} nm^2")
print(f"its long-screening estimate = {4 * rc_nm * lam_nm / 3:.1f} nm^2")
print(f"crossover field = {cross_field:.5f} MV/cm")
print("E(MV/cm) kappa*r_c kappa*lam  G-1  Onsager-1  estimate-1  K_d ratio-1")
start = solve_waves(1e-7, lam, a, 15 * lam)[1]
gains = []
fields = (0.0001, 0.0002, 0.0005, 0.002, 0.005, 0.02, 0.05)
for field in fields:
    k = kappa_nm(field) * rc_nm
    _, forward, backward = solve_waves(k, lam, a, 15 * lam)
    gain = forward / backward - 1
    gains.append(gain)
    assert 0 < gain < onsager(k) - 1
    print(f"{field:.4f} {k:.5f} {k * lam:.4f} {gain:.4e} "
          f"{onsager(k) - 1:.4e} {k * crossover(k * lam):.4e} "
          f"{forward / start - 1:.4e}")
low_power = np.log2(gains[1] / gains[0])
assert abs(low_power - 2) < 0.1
k_mid = kappa_nm(0.005) * rc_nm
fine = quotient(k_mid, lam, a, n=3200, lmax=10) - 1
grid_error = abs(fine / gains[4] - 1)
assert grid_error < 5e-3
print(f"power of |E| in G-1 between the two lowest fields: {low_power:.3f}")
print(f"grid change of G-1 at 0.005 MV/cm: {grid_error:.1e}")

# ---- Size of the neglected effects for the same numbers
top = fields[-1]
in_sphere = 4 * np.pi / 3 * density * 1e-21 * lam_nm**3
wkb = (4 * np.sqrt(2 * const.m_e) * (depth_eV * const.e)**1.5
       / (3 * const.hbar * const.e * top * 1e8))
wave_nm = 1e9 * const.h / np.sqrt(2 * np.pi * const.m_e
                                  * const.k * temperature)
hot = 400.0 / temperature
hot_gain = quotient(k_mid / hot**2, lam * hot**1.5, a * hot) - 1
print("NEGLECTED EFFECTS")
print(f"atmosphere deformation e|E|lambda/kT at the crossover field: "
      f"{0.1 * cross_field * lam_nm / kT_eV:.2f}")
print(f"same at {top:.2f} MV/cm: {0.1 * top * lam_nm / kT_eV:.1f}")
print(f"mean number of carriers in a screening sphere: {in_sphere:.2f}")
print(f"hop length (rough) = {hop_nm:.1f} nm, hop/r_c = {hop_nm / rc_nm:.3f}")
print(f"field energy per hop at {top:.2f} MV/cm: "
      f"{0.1 * top * hop_nm / kT_eV:.3f} kT")
print(f"Coulomb depth at contact = {depth_eV:.3f} eV "
      f"= {depth_eV / kT_eV:.2f} kT")
print(f"upper estimate of tunnelling exponent, triangular barrier of contact depth, free mass, "
      f"{top:.2f} MV/cm: {wkb:.0f}")
print(f"degeneracy n*(thermal wavelength)^3, free mass: "
      f"{density * 1e-21 * wave_nm**3:.1e}")
print(f"breakdown field (rough) = {breakdown:.0f} MV/cm, "
      f"top field/breakdown = {top / breakdown:.2f}")
print(f"G-1 at 0.005 MV/cm and 400 K, same density: {hot_gain:.4e}")
print("done: every assertion held")
```

Printed output:

```
TESTS
Onsager law, largest relative error: 7.7e-05
capture rate, two routes, relative difference: 4.8e-06
screened test trap: lambda/r_c = 5.0, a/r_c = 0.1
  capture length A/r_c = 0.8545
  linear coefficient of K_d = 0.8550 r_c
  linear coefficient of K_a = 0.8537 r_c
  quadratic coefficient of G, full solution = 6.534 r_c^2
  quadratic coefficient of G, dipole equation = 6.537 r_c^2
crossover function, largest relative error: 1.1e-03
absorbing sphere at 10 r_c, onset power of |E|: 1.998
EXAMPLE (rough NiO-like values)
temperature = 300 K, relative permittivity = 12
thermal energy kT = 0.02585 eV
Onsager radius r_c = 4.642 nm
screening length = 100 nm, contact radius = 0.5 nm
carrier density for this screening = 1.71e+15 cm^-3
capture length A = 4.448 nm
quadratic coefficient of G = 616.1 nm^2
its long-screening estimate = 618.9 nm^2
crossover field = 0.00388 MV/cm
E(MV/cm) kappa*r_c kappa*lam  G-1  Onsager-1  estimate-1  K_d ratio-1
0.0001 0.00090 0.0193 2.2393e-05 8.9801e-04 2.2499e-05 8.6368e-04
0.0002 0.00180 0.0387 8.7112e-05 1.7966e-03 8.7543e-05 1.7289e-03
0.0005 0.00449 0.0967 5.0329e-04 4.4954e-03 5.0601e-04 4.3325e-03
0.0020 0.01795 0.3868 5.8860e-03 1.8063e-02 5.9189e-03 1.7522e-02
0.0050 0.04489 0.9670 2.4268e-02 4.5564e-02 2.4303e-02 4.4532e-02
0.0200 0.17955 3.8682 1.5151e-01 1.9062e-01 1.4614e-01 1.8839e-01
0.0500 0.44887 9.6704 4.6286e-01 5.2129e-01 4.0968e-01 5.1762e-01
power of |E| in G-1 between the two lowest fields: 1.960
grid change of G-1 at 0.005 MV/cm: 3.7e-06
NEGLECTED EFFECTS
atmosphere deformation e|E|lambda/kT at the crossover field: 1.50
same at 0.05 MV/cm: 19.3
mean number of carriers in a screening sphere: 7.18
hop length (rough) = 0.3 nm, hop/r_c = 0.065
field energy per hop at 0.05 MV/cm: 0.058 kT
Coulomb depth at contact = 0.239 eV = 9.24 kT
upper estimate of tunnelling exponent, triangular barrier of contact depth, free mass, 0.05 MV/cm: 159
degeneracy n*(thermal wavelength)^3, free mass: 1.4e-04
breakdown field (rough) = 1 MV/cm, top field/breakdown = 0.05
G-1 at 0.005 MV/cm and 400 K, same density: 1.2789e-02
done: every assertion held
```
